# Strain of a Buried Dot from a Periodic Fourier Sum

## The result

A dot of arbitrary shape is grown coherently inside a cubic crystal. Its natural lattice constant exceeds that of the host by a relative misfit $\varepsilon_0$. Let $\chi(\mathbf r)$ be 1 inside the dot and 0 outside, $V$ the dot volume, and $\hat\chi(\mathbf q)=\int\chi\,e^{-i\mathbf q\cdot\mathbf r}d^3r$ the shape function. In a cubic cell of side $L$, with edges along the crystal axes, the strain of the isolated dot is

$$e_{ij}(\mathbf r)=\varepsilon_0\Big[\frac1{L^3}\sum_{\mathbf q\neq0}\hat\chi(\mathbf q)K_{ij}(\mathbf q)e^{i\mathbf q\cdot\mathbf r}+f\,m\,\delta_{ij}\Big]+O(L^{-5}),\qquad f=\frac V{L^3}.\tag{1}$$

The kernel $K_{ij}$ depends on the direction of $\mathbf q$ but not on its length, so it has no value at $\mathbf q=0$. The number $m$ replaces that value. It depends on the elastic constants, not on the dot. In an isotropic medium $m$ is the angular average of $K_{ii}/3$ (summed over $i$); in a cubic crystal it generally is not, and using the average then leaves an error of order $L^{-3}$.

Three assumptions hold throughout: linear elasticity, the same constants $C_{11},C_{12},C_{44}$ in dot and host, and no dislocations. Total strain $e_{ij}$ is measured from the host lattice. Elastic strain, which produces stress, is $e_{ij}-\varepsilon_0\chi\delta_{ij}$.

## A layer, by hand

Let the dot be a flat layer normal to $z$, repeated with period $L$ and filling a fraction $f$. Take the in-plane strain as zero, as for a layer on a thick host. The normal stress is

$$\sigma_{zz}=C_{11}(e_{zz}-\varepsilon_0\chi)-2C_{12}\varepsilon_0\chi=C_{11}e_{zz}-(C_{11}+2C_{12})\varepsilon_0\chi .$$

Equilibrium makes $\sigma_{zz}$ constant. For every nonzero Fourier component, therefore,

$$e_q=\varepsilon_0\kappa\,\chi_q,\qquad \kappa=1+\frac{2C_{12}}{C_{11}} .$$

The components of $\chi$ with $q\ne0$ add up to $\chi(z)-f$, because the $q=0$ component is the mean $f$. Hence

$$e_{zz}(z)=\varepsilon_0\kappa\,[\chi(z)-f]+\bar e ,$$

where equilibrium leaves the uniform strain $\bar e$ free.

Take $C_{11}=120$, $C_{12}=54$ GPa, $\varepsilon_0=7\,\%$ and $f=0.3$. Then $\kappa=1+108/120=1.9$ and $\varepsilon_0\kappa=13.3\,\%$. With $\bar e=0$ (a clamped cell) the layer has $0.7\times13.3=9.31\,\%$ and the host $-3.99\,\%$. An isolated layer leaves the host unstrained, so $\bar e=\varepsilon_0\kappa f=3.99\,\%$. Adding it gives 13.3 % and 0, the isolated result at any period.

All wavevectors of a layer point along one axis, so the missing term is simply $f$ times the one kernel value $\kappa$. A dot has wavevectors in all directions, with a different kernel value for each. Finding what replaces $\kappa$ is the problem of the zero-wavevector term.

## The kernel in three dimensions

The stress is $\sigma_{ij}=C_{ijkl}(e_{kl}-\varepsilon_0\chi\delta_{kl})$, with summation over repeated indices. Cubic symmetry gives $C_{ijkl}\delta_{kl}=B\delta_{ij}$, where $B=C_{11}+2C_{12}$ is three times the bulk modulus. With $e_{kl}=\frac12(\partial_ku_l+\partial_lu_k)$, the condition $\partial_j\sigma_{ij}=0$ becomes

$$C_{ijkl}\,\partial_j\partial_l u_k=\varepsilon_0B\,\partial_i\chi .$$

In Fourier space $\partial_j\to iq_j$. Two derivatives on the left give $-1$, one on the right gives $i$:

$$-\Gamma_{ik}\hat u_k=i\varepsilon_0B\,q_i\hat\chi,\qquad \Gamma_{ik}=C_{ijkl}q_jq_l .$$

The inverse $\Gamma^{-1}$ is the elastic Green tensor. With $\mathbf g=\Gamma^{-1}\mathbf q$ we have $\hat{\mathbf u}=-i\varepsilon_0B\hat\chi\,\mathbf g$. The strain is $\frac i2(q_i\hat u_j+q_j\hat u_i)$, and $i\cdot(-i)=1$, so

$$\hat e_{ij}=\varepsilon_0\hat\chi K_{ij},\qquad K_{ij}=\tfrac B2(q_ig_j+q_jg_i).$$

For a cubic crystal $\Gamma_{xx}=C_{11}q_x^2+C_{44}(q_y^2+q_z^2)$ and $\Gamma_{xy}=(C_{12}+C_{44})q_xq_y$, with the other elements by permutation. Set $H=C_{12}+C_{44}$ and

$$D_i=C_{44}q^2+(C_{11}-C_{12}-2C_{44})q_i^2 .$$

Then $\Gamma_{ik}=D_i\delta_{ik}+Hq_iq_k$ (no sum), as adding the $q_x^2$ terms of $\Gamma_{xx}$ confirms. The equation $\Gamma\mathbf g=\mathbf q$ reads $D_ig_i=q_i(1-H\,\mathbf q\cdot\mathbf g)$. Let $w_i=q_i/D_i$ and $S=\mathbf q\cdot\mathbf w$. Dividing by $D_i$ and projecting on $\mathbf q$ gives $\mathbf q\cdot\mathbf g=S(1-H\mathbf q\cdot\mathbf g)$, hence $1-H\mathbf q\cdot\mathbf g=1/(1+HS)$, and

$$K_{ij}=\frac{B\,(q_iw_j+q_jw_i)}{2(1+HS)} .\tag{2}$$

Scaling $\mathbf q$ leaves $K$ unchanged: $w_i$ scales as $1/q$ and $S$ not at all.

Now take $C_{44}=60$ GPa, so $B=228$, $H=114$ and $C_{11}-C_{12}-2C_{44}=-54$ GPa. When all nonzero components of a unit $\mathbf q$ are equal in size, they share one $D$, so $S=1/D$ and the trace of $K$ is $B/(D+H)$:

- along 100, $D=60-54=6$, trace $228/120=1.900$;
- along 110, $D=60-27=33$, trace $228/147=1.551$;
- along 111, $D=60-18=42$, trace $228/156=1.462$.

The first is the layer's $\kappa$. If $C_{11}-C_{12}-2C_{44}=0$, the medium is isotropic, $K_{ij}=(B/C_{11})q_iq_j/q^2$, and the trace is the same in all directions. The total dilatation is then $\varepsilon_0(B/C_{11})\chi(\mathbf r)$: uniform in the dot and zero outside, whatever the shape. In an anisotropic crystal the dilatation generally extends into the host, and inside the dot it is uniform only for special shapes such as a sphere.

## The shape function

Cut the dot into tetrahedra, approximating curved faces, and add their transforms. For a tetrahedron with vertices $\mathbf v_0,\dots,\mathbf v_3$ and volume $V_T$, write $\mathbf r=\sum_jt_j\mathbf v_j$ with $t_j\ge0$ and $\sum_jt_j=1$. The Jacobian is $6V_T$ and the exponent is $\sum_jt_j\lambda_j$ with $\lambda_j=-i\mathbf q\cdot\mathbf v_j$.

Let $I(\lambda_0,\dots,\lambda_n)$ be the integral of $e^{\sum t_j\lambda_j}$ over such a simplex, with $t_0$ eliminated. Integrating over $t_n$ from 0 to $1-t_1-\dots-t_{n-1}$ divides by $\lambda_n-\lambda_0$. At the upper limit $t_0=0$ and $\lambda_n$ takes the role of $\lambda_0$; at the lower limit $\lambda_n$ drops out:

$$I(\lambda_0,\dots,\lambda_n)=\frac{I(\lambda_1,\dots,\lambda_n)-I(\lambda_0,\dots,\lambda_{n-1})}{\lambda_n-\lambda_0},\qquad I(\lambda)=e^\lambda .$$

This is the recursion for divided differences. For distinct $\lambda_j$ it gives

$$\hat\chi_T(\mathbf q)=6V_T\sum_{j=0}^3\frac{e^{\lambda_j}}{\prod_{k\ne j}(\lambda_j-\lambda_k)} .\tag{3}$$

When $\mathbf q$ is normal to an edge, two $\lambda_j$ coincide, and two terms of (3) diverge although their sum stays finite. A matrix exponential avoids this. Let $J$ be the $4\times4$ matrix with $\lambda_0,\dots,\lambda_3$ on the diagonal and ones just above it, and let $F=e^J$. The $(0,n)$ element of $JF=FJ$ is $\lambda_0F_{0n}+F_{1n}=F_{0n}\lambda_n+F_{0,n-1}$, which is the same recursion, with $F_{jj}=e^{\lambda_j}$. Hence $\hat\chi_T=6V_TF_{03}$, and since $F$ is continuous in the $\lambda_j$ this also covers coincident values.

A square pyramid of base $a$ and height $h$ is faster by slices. With half-width $b(z)=\frac a2(1-z/h)$,

$$\hat\chi=\int_0^h e^{-iq_zz}\,\frac{2\sin q_xb}{q_x}\,\frac{2\sin q_yb}{q_y}\,dz ,$$

done below by Gauss–Legendre quadrature with 120 nodes.

## The uniform strain is a boundary condition

In a periodic cell the mean strain $\bar e_{ij}$ must be specified. A clamped cell has $\bar e_{ij}=0$. For a cell free to change its size, split the elastic strain into its mean, $\bar e_{ij}-\varepsilon_0f\delta_{ij}$, and a remainder of zero mean. The stiffness is uniform, so the cross term in the energy averages to zero, and the remainder does not depend on $\bar e$. The energy is least when the mean elastic strain vanishes: $\bar e_{ij}=\varepsilon_0f\delta_{ij}$. This describes a real stress-free periodic array.

If a thick substrate holds the array in the plane, $\bar e_{xx}=\bar e_{yy}=0$, and zero mean normal stress requires $C_{11}(\bar e_{zz}-\varepsilon_0f)-2C_{12}\varepsilon_0f=0$. Thus $\bar e_{zz}=\kappa\varepsilon_0f$, the uniform term found for the layer.

An isolated dot needs another choice, which makes the images cancel as far as possible. Outside the dot, its strain per unit misfit is $\int_{\rm dot}G_{ij}(\mathbf r-\mathbf r')d^3r'$. Here $G$ is the inverse transform of $K$, even in its argument and falling as the inverse cube of distance. With $\mathbf s=\mathbf r-\mathbf r'$, the images at lattice vectors $\mathbf R$ contribute

$$\sum_{\mathbf R\ne0}\int_{\rm dot}\Big[G_{ij}(\mathbf R)-s_k\partial_kG_{ij}(\mathbf R)+\tfrac12s_ks_l\partial_k\partial_lG_{ij}(\mathbf R)-\dots\Big]d^3r' .$$

The terms odd in $\mathbf s$ cancel between $\mathbf R$ and $-\mathbf R$. The second-order term is of order $V\langle s^2\rangle/L^5$, where $\langle s^2\rangle$ averages over the dot.

The first term is uniform and proportional to $V/L^3$, but the sum of inverse cubes converges only conditionally. Changing the order of summation adds a uniform strain. Suppose the images are summed in growing cubes. The mean strain of a cell is then $L^{-3}$ times the isolated strain integrated over a very large cube, which depends on the dot through $V$ alone. The sum over $\mathbf q\ne0$ has zero mean. The isolated strain therefore differs from it, to leading order, by $f$ times a constant tensor that is the same for all shapes. Cubic symmetry of crystal and cell makes this tensor $m\delta_{ij}$.

Since the shape does not matter, $m$ can be found at the centre of a smooth blob with $\hat\chi=VW$, narrow compared with $L$. With $\mathbf q=2\pi\mathbf n/L$, both the isolated integral and the periodic sum acquire the factor $V/L^3$. Write $g(\mathbf n)=K_{ii}/3$, summed over $i$. Then

$$m=\lim_{t\to0}\Big[\int W(tn^2)\,g\,d^3n-\sum_{\mathbf n\ne0}W(tn^2)\,g\Big],\quad W(x)=e^{-x}\Big(1+x+\frac{x^2}2\Big),\tag{4}$$

where $\mathbf n$ runs over integer vectors.

Let $\langle g\rangle$ be the angular average. The constant part of $g$ contributes $\langle g\rangle$: the integral of $W$ and its sum over all integer vectors agree as $t\to0$, and the sum in (4) omits $\mathbf n=0$, where $W=1$. The rest of $g$ integrates to zero over angles, so

$$m=\langle g\rangle-\lim_{t\to0}\sum_{\mathbf n\ne0}W(tn^2)\,[g(\mathbf n)-\langle g\rangle] .$$

In an isotropic medium the last sum is absent. For the constants above, quadrature over angles gives $\langle g\rangle=0.549$, and (4) with $t=0.01$ gives $m=0.426$. The lattice sum removes 0.123, more than a fifth of the average.

## Sphere and cube without images

The isolated strain can also be written without a cell. In polar coordinates the Fourier integral contains $\int_0^\infty q^2e^{iqs}dq$ with $s=\mathbf n\cdot(\mathbf r-\mathbf r')$ and $\mathbf n$ now a unit vector. Since $K(\mathbf n)=K(-\mathbf n)$, this may be replaced by half the integral over all real $q$, which is $-\pi\delta''(s)$. Integrating over the dot turns the delta function into the area $A(s,\mathbf n)$ of its plane section:

$$e_{ij}(\mathbf r)=-\frac{\varepsilon_0}{8\pi^2}\int d\Omega\,K_{ij}(\mathbf n)\,A''(\mathbf n\cdot\mathbf r,\mathbf n) .\tag{5}$$

For a sphere of radius $\rho$, $A=\pi(\rho^2-s^2)$ and $A''=-2\pi$. The interior strain is uniform and equal to $\varepsilon_0\langle g\rangle\delta_{ij}$. The angular average thus has a physical meaning, but as the strain inside a sphere and not as the image correction.

For a cube of unit edge, $A(s)$ is the convolution of three boxes of widths $|n_i|$ and heights $1/|n_i|$. Differentiate the two narrower boxes into pairs of delta functions. At $s=0$ the widest box, $|n_3|$, is then sampled twice at $(|n_1|+|n_2|)/2$ with weight $+1$ and twice at $(|n_1|-|n_2|)/2$ with weight $-1$. The latter points always lie inside it. The former do so if $|n_3|>|n_1|+|n_2|$, and then $A''=0$; otherwise $A''=-2/|n_1n_2n_3|$.

In one octant set $\mathbf p=\mathbf n/(n_1+n_2+n_3)$. The plane $p_1+p_2+p_3=1$ lies at distance $1/\sqrt3$ from the origin and has area element $\sqrt3\,dp_1dp_2$, so $d\Omega=dp_1dp_2/|\mathbf p|^3$. The factor $|\mathbf p|^3$ cancels against $n_1n_2n_3=p_1p_2p_3/|\mathbf p|^3$, and eight octants give

$$e_{xx}(0)=\frac{2\varepsilon_0}{\pi^2}\int_{p_i<1/2}\frac{g(\mathbf p)}{p_1p_2p_3}\,dp_1dp_2 .$$

Quadrature yields $e_{xx}(0)=0.5112\,\varepsilon_0$. The periodic sum deviates from this as follows, in units of $\varepsilon_0$:

| uniform term | $L=3$ | $L=6$ |
|---|---:|---:|
| $0$ | $-0.0155$ | $-0.00196$ |
| $f\langle g\rangle$ | $0.0049$ | $0.00058$ |
| $fm$ | $0.00028$ | $0.00001$ |

The average shrinks the clamped error about threefold, but its own error still falls as $L^{-3.06}$ between the two cells. With $m$ the measured power is 4.6 to 4.7; the error at $L=6$ is only about $10^{-5}$, so the second decimal depends on numerical error. That is near the predicted 5 but below it; two cells of this size do not fix the asymptotic power.

## The general procedure

The sum in (1) converges slowly because the dot has sharp faces. Multiply $\hat\chi$ by $W(\sigma^2q^2/2)$, which blurs the dot over a length $\sigma$. Since $1-W$ starts at $x^3$, the error is of order $\sigma^6$ where the strain is smooth. The result should be read several $\sigma$ away from any face, edge or corner.

1. Compute $m$ once from (4) for the host constants.
2. Build $\hat\chi$ from tetrahedra or slices.
3. Sum over $\mathbf q\ne0$ with kernel (2), taking each component of $\mathbf q$ up to about $6/\sigma$.
4. Add $\varepsilon_0fm\delta_{ij}$ for an isolated dot, or the mean strain of the actual array.
5. For an isolated dot, repeat in a larger cell. If $e_1,e_2$ are the corrected strains for $L_1<L_2$, the $L^{-5}$ term cancels in

$$e=\frac{L_2^5e_2-L_1^5e_1}{L_2^5-L_1^5} .$$

A cell that is not cubic, or is turned from the crystal axes, in general needs its own constant tensor in place of $m\delta_{ij}$.

## A pyramid

Let $a=12$ nm and $h=6$ nm, so $V=a^2h/3=288$ nm³, with the elastic constants and misfit used above and $\sigma=0.35$ nm. Extrapolation from cells of 36 and 48 nm gives the total strain on the axis, with $z$ measured from the base:

| $z$ (nm) | $e_{xx}$ (%) | $e_{zz}$ (%) |
|---:|---:|---:|
| $-2$ | 1.18 | $-2.56$ |
| 2 | 2.36 | 6.89 |
| 3 | 2.91 | 5.34 |
| 8 | 0.92 | $-1.39$ |

At $z=2$ nm, subtracting 7 % gives elastic strains of $-4.64\,\%$ in the plane and $-0.11\,\%$ along the axis. The dot is squeezed mainly sideways. The elastic trace is $2(-4.64)-0.11\approx-9.4\,\%$, and $e_{zz}-e_{xx}=4.5\,\%$. At 3 nm the trace is $-9.8\,\%$ and the difference 2.4 %. Above the apex, at $z=8$ nm, the host has a dilatation of $2(0.92)-1.39\approx0.5\,\%$, which would be zero in an isotropic medium.

With a conduction-edge deformation potential of $-5$ eV, the trace at 2 nm raises the edge by 469 meV. This is the hydrostatic contribution alone, without band offset or confinement.

In a 24 nm cell $f=288/24^3=0.0208$. The errors at $z=2$ nm, as differences from the extrapolated values and with the trace in percent strain, are:

| uniform term | trace error (%) | edge error (meV) |
|---|---:|---:|
| clamped, $0$ | $-0.183$ | 9.1 |
| stress-free, $\varepsilon_0f$ | 0.255 | $-12.7$ |
| average, $\varepsilon_0f\langle g\rangle$ | 0.057 | $-2.9$ |
| constant, $\varepsilon_0fm$ | 0.004 | $-0.2$ |

The first row can be predicted: $-3\varepsilon_0fm=-3(0.07)(0.0208)(0.426)=-0.186\,\%$. The remaining 0.004 % is the error in the last row. Replacing the extrapolation pair by 24 and 36 nm changes no strain component at the four points by more than $2.4\times10^{-4}\varepsilon_0$, or 0.002 % strain.

## Beside a real dot

The parameters are rough, round values in the regime of InAs in GaAs. The pyramid's 45° faces are a choice of the example, and a flatter dot needs its own calculation. InAs is also softer than GaAs, and a sphere shows how much this matters. Give the sphere its own $B_d$, and let $\varepsilon^*$ be the misfit of a sphere of host stiffness with the same strain $e$ and the same stress. Then $e=\langle g\rangle\varepsilon^*$ and $B(e-\varepsilon^*)=B_d(e-\varepsilon_0)$, so

$$e=\frac{B_d\,\varepsilon_0}{B_d+B(1/\langle g\rangle-1)} .$$

With rough dot constants $C_{11}=83$ and $C_{12}=45$ GPa, $B_d=173$ GPa. The elastic trace $3(e-\varepsilon_0)$ goes from $-9.5\,\%$ at equal stiffness to $-10.9\,\%$, which moves the edge by 72 meV. Compression also stiffens the dot. With a bulk-modulus pressure derivative of 4.5 and the trace just found, its mean increase along the loading path is $4.5\times0.109/2\approx25\,\%$. The trace returns to $-9.8\,\%$ and the net movement is 15 meV; repeating the step with this smaller trace would make it about 20 meV. The stiffening is taken to first order in a compression of about 10 %. With a finite-strain equation of state for the dot (same slope, host still linear), the net movement is about 25 to 28 meV, whether the deformation potential multiplies $\ln(V/V_0)$, $\Delta V/V_0$ or $3(e-\varepsilon_0)$, as long as the equal-stiffness reference is expressed in the same measure. With these inputs the edge therefore still moves up, by a few tens of meV at most. This partial cancellation belongs to the sphere estimate with these inputs and need not hold for the pyramid's shear strains.

Referring the misfit to the dot lattice gives $7/1.07=6.5\,\%$, a measure of the ambiguity of linear theory at this strain. A thermal-expansion difference of $10^{-6}$ K⁻¹ over 450 K shifts the 7 % misfit by about 0.05 percentage points. Intermixing can matter more: a uniform loss of one fifth of the misfit lowers every strain here by one fifth, or about 94 meV in the hydrostatic shift at 2 nm. With $m$ in place, the image error of the 24 nm cell in the hydrostatic shift at 2 nm, 0.2 meV, is far below these material uncertainties. This need not hold in the host, where the strains are small: at $z=8$ nm the image error in $e_{zz}$ is 0.013 % strain, while the thermal shift changes it by 0.009 %. There the extrapolation of step 5 is worth its cost.
